# Image-force lowering of a metal–silicon barrier at 100 kV/cm: a program that tests the result

```python
"""
Image-force lowering at a metal-silicon contact.
Result under test: for U(x) = -A/x - F*x, A = e^2/(16 pi eps0 epsr),
the maximum is at x_m = sqrt(A/F) and lies Delta = 2 sqrt(A*F) below zero.
x: distance from metal (nm); U: electron energy (eV); F: force (eV/nm),
numerically equal to the electric field in V/nm; epsr: relative permittivity.
The program also estimates effects omitted from this classical barrier.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import airy, ellipkm1

charge = const.e
coulomb = charge / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
hbar2_2m0 = const.hbar**2 / (2 * const.m_e * charge) * 1e18 # eV nm^2
epsr = 11.7
field_kvcm = 100.0
force = field_kvcm * 1e5 * 1e-9                             # eV/nm
temperature = 300.0
kT = const.k * temperature / charge                         # eV


def lowering(field, permittivity):
    return np.sqrt(coulomb * field / permittivity)


def top_position(field, permittivity):
    return np.sqrt(coulomb / (4 * permittivity * field))


# Electrostatics: unit charge at height d above a grounded plane.
def surface_charge(radius, d):
    return -d / (2 * np.pi * (radius**2 + d**2)**1.5)


def plane_potential(radius):
    def ring(rho):
        complement = ((radius - rho) / (radius + rho))**2
        return (surface_charge(rho, 1.0) * rho * 4
                * ellipkm1(complement) / (radius + rho))
    induced = (quad(ring, 0, radius, limit=200)[0]
               + quad(ring, radius, 2 * radius, limit=200)[0]
               + quad(ring, 2 * radius, np.inf, limit=200)[0])
    return induced + 1 / np.sqrt(1 + radius**2)


for radius in (0.3, 1.0, 3.0):
    assert abs(plane_potential(radius)) < 1e-6


def attraction(d):
    def integrand(u):
        rho = d * u
        return (-surface_charge(rho, d) * 2 * np.pi * rho * d
                * d / (rho**2 + d**2)**1.5)
    return quad(integrand, 0, np.inf)[0]


work_coefficient = quad(attraction, 1, np.inf)[0]
assert abs(work_coefficient - 0.25) < 1e-7


# Numerical maximum, with the image energy taken from integrated work.
def numerical_top(field, permittivity, width=np.inf):
    def negative_energy(x):
        return (work_coefficient * coulomb / (permittivity * x)
                + field * (x - x**2 / (2 * width)))
    found = minimize_scalar(negative_energy, bounds=(0.05, 40),
                            method="bounded", options={"xatol": 1e-10})
    assert found.success
    return found.x, found.fun


for test_force, test_eps in ((force, epsr), (4 * force, epsr),
                             (force / 4, epsr), (force, 1.0)):
    x_num, delta_num = numerical_top(test_force, test_eps)
    assert abs(x_num / top_position(test_force, test_eps) - 1) < 1e-5
    assert abs(delta_num / lowering(test_force, test_eps) - 1) < 1e-7

delta = lowering(force, epsr)
x_top = top_position(force, epsr)
image_A = coulomb / (4 * epsr)
x_numeric, delta_numeric = numerical_top(force, epsr)


# Thermionic current: integrate the Maxwell flux over each barrier.
barrier = 0.70  # eV, rough typical value


def thermal_flux(height, thermal_energy):
    start = np.sqrt(2 * height / thermal_energy)
    return quad(lambda v: v * np.exp(-v**2 / 2), start, start + 10,
                epsabs=0, epsrel=1e-10)[0]


factor_300 = np.exp(delta / kT)
flux_ratio = thermal_flux(barrier - delta, kT) / thermal_flux(barrier, kT)
assert abs(flux_ratio / factor_300 - 1) < 1e-7
kT_400 = const.k * 400 / charge
factor_400 = np.exp(delta / kT_400)

# Depletion layer that supplies the chosen surface field.
donors_cm3 = 1e16
donors_nm3 = donors_cm3 * 1e-21
curvature = 4 * np.pi * coulomb * donors_nm3 / epsr          # V/nm^2
width = force / curvature
bending = force * width / 2 + kT


def poisson(x, state):
    return [state[1], curvature * (1 - np.exp(-state[0] / kT))]


def reached_field(x, state):
    return state[1] - force


reached_field.terminal = True
reached_field.direction = 1
debye = np.sqrt(kT / curvature)
tiny = 1e-4 * kT
profile = solve_ivp(poisson, (0, 4000), [tiny, tiny / debye],
                    events=reached_field, rtol=1e-9, atol=1e-12)
assert len(profile.t_events[0]) == 1
assert abs(profile.y_events[0][0, 0] / bending - 1) < 1e-4

_, depleted_delta = numerical_top(force, epsr, width)
field_loss = delta_numeric - depleted_delta
field_loss_formula = force * x_top**2 / (2 * width)
assert abs(field_loss / field_loss_formula - 1) < 0.01

# Rough conduction-band masses, in units of the free-electron mass.
mass_light, mass_heavy = 0.19, 0.98
mass_dos = (mass_heavy * mass_light**2)**(1 / 3)
band_density = 12 * (2 * np.pi * mass_dos * const.m_e * const.k
                     * temperature / const.h**2)**1.5 * 1e-6
fermi_depth = kT * np.log(band_density / donors_cm3)
reverse_bias = bending - (barrier - fermi_depth)

# Wave transmission from a metal band into silicon, normal motion only.
metal_depth = 10.0      # eV below the unlowered edge, rough
screening = 0.10        # nm, softens the image term, rough
energies = np.linspace(-0.20, 0.40, 151)


def transmission_from_wave(psi, slope, outgoing_flux, mass):
    k_metal = np.sqrt((energies + metal_depth) / hbar2_2m0)
    incoming = (psi + slope / (1j * mass * k_metal)) / 2
    return outgoing_flux / mass / (k_metal * np.abs(incoming)**2)


def transmission(mass, strength, soft=screening, far=60.0):
    kinetic = hbar2_2m0 / mass
    k_far = np.sqrt((energies + force * far
                     + strength / (far + soft)) / kinetic)
    k_slope = ((force - strength / (far + soft)**2)
               / (2 * kinetic * k_far))
    psi = np.ones(energies.size, dtype=complex)
    slope = 1j * k_far - k_slope / (2 * k_far)

    def schrodinger(x, state):
        wave, derivative = np.split(state, 2)
        potential = -force * x - strength / (x + soft)
        return np.concatenate((derivative,
                               (potential - energies) * wave / kinetic))

    solved = solve_ivp(schrodinger, (far, 0),
                       np.concatenate((psi, slope)), method="DOP853",
                       rtol=1e-8, atol=1e-10)
    assert solved.success
    psi, slope = np.split(solved.y[:, -1], 2)
    return transmission_from_wave(psi, slope, k_far, mass)


def airy_transmission(mass):
    length = (hbar2_2m0 / (mass * force))**(1 / 3)
    ai, aip, bi, bip = airy(-energies / (force * length))
    return transmission_from_wave(bi + 1j * ai, -(bip + 1j * aip) / length,
                                  1 / (np.pi * length), mass)


def thermal_average(values):
    return simpson(values * np.exp(-energies / kT), x=energies) / kT


plain_light = transmission(mass_light, 0.0)
plain_heavy = transmission(mass_heavy, 0.0)
for mass, plain in ((mass_light, plain_light), (mass_heavy, plain_heavy)):
    assert np.max(np.abs(plain / airy_transmission(mass) - 1)) < 2e-3

image_light = transmission(mass_light, image_A)
longer_light = transmission(mass_light, image_A, far=80.0)
assert abs(thermal_average(image_light)
           / thermal_average(longer_light) - 1) < 2e-3
image_heavy = transmission(mass_heavy, image_A)
sharp_light = transmission(mass_light, image_A, soft=0.02)
ratio_light = thermal_average(image_light) / thermal_average(plain_light)
ratio_heavy = thermal_average(image_heavy) / thermal_average(plain_heavy)
ratio_sharp = thermal_average(sharp_light) / thermal_average(plain_light)

# Other estimates.
plane_shift_energy = force * screening
spacing = donors_nm3**(-1 / 3)
donor_field = 2 * coulomb / (epsr * spacing**2)
donor_change = lowering(force + donor_field, epsr) - delta
ion_prefactor, ion_field = 7e5, 1.2e6  # 1/cm and V/cm, rough electron values
ionizations = quad(lambda u: ion_prefactor * np.exp(
    -ion_field / (field_kvcm * 1e3 * u)) * width * 1e-7, 0.01, 1)[0]
speed = np.sqrt(const.k * temperature / (mass_light * const.m_e))
transit_fs = x_top * 1e-9 / speed * 1e15
response_energy = 4.0  # eV, rough scale of strong optical transitions
response_fs = const.hbar / (response_energy * charge) * 1e15

print(f"Electric field: {field_kvcm:.0f} kV/cm")
print(f"Force on electron: {force:.4f} eV/nm")
print(f"Relative permittivity: {epsr:.1f} (no unit)")
print(f"e^2/(4 pi eps0): {coulomb:.5f} eV nm")
print(f"Image coefficient A: {image_A:.5f} eV nm")
print(f"Integrated work coefficient: {work_coefficient:.7f} (no unit)")
print(f"Barrier-top distance: {x_top:.4f} nm")
print(f"Numerical barrier-top distance: {x_numeric:.4f} nm")
print(f"Image energy at top: {-image_A / x_top * 1e3:.3f} meV")
print(f"Field energy at top: {-force * x_top * 1e3:.3f} meV")
print(f"Barrier lowering: {delta * 1e3:.3f} meV")
print(f"Numerical barrier lowering: {delta_numeric * 1e3:.3f} meV")
print(f"Lowering with image half omitted: {delta*np.sqrt(2)*1e3:.2f} meV")
print(f"Lowering in vacuum: {lowering(force, 1.0) * 1e3:.2f} meV")
print(f"Lowering at four times the field: {lowering(4*force, epsr)*1e3:.2f} meV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {kT * 1e3:.3f} meV")
print(f"Classical current factor at 300 K: {factor_300:.3f} (no unit)")
print(f"Classical current factor at 400 K: {factor_400:.3f} (no unit)")
print(f"Unlowered barrier, rough input: {barrier:.2f} eV")
print(f"Donor density: {donors_cm3:.1e} cm^-3")
print(f"Depletion width: {width:.1f} nm")
print(f"Total band bending: {bending:.3f} eV")
print(f"Conduction-band density: {band_density:.2e} cm^-3")
print(f"Donor to band-density ratio: {donors_cm3/band_density:.2e} (no unit)")
print(f"Bulk Fermi level below band edge: {fermi_depth:.3f} eV")
print(f"Reverse bias: {reverse_bias:.2f} V")
print(f"Field fall at barrier top: {100 * x_top / width:.3f} percent")
print(f"Lowering lost to field variation: {field_loss * 1e3:.4f} meV")
print(f"Image-plane shift, rough input: {screening:.2f} nm")
print(f"Energy change from plane shift: {plane_shift_energy*1e3:.2f} meV")
print(f"Mean donor spacing: {spacing:.1f} nm")
print(f"Lowering change from one donor: {donor_change * 1e3:.3f} meV")
print(f"Ionization coefficient prefactor, rough: {ion_prefactor:.1e} cm^-1")
print(f"Ionization field scale, rough: {ion_field:.1e} V/cm")
print(f"Ionizations per crossing electron: {ionizations:.2e} (no unit)")
print(f"Barrier-top distance over thermal speed: {transit_fs:.2f} fs")
print(f"Optical transition energy, rough: {response_energy:.1f} eV")
print(f"Electronic response time: {response_fs:.3f} fs")
print(f"Metal band depth, rough input: {metal_depth:.1f} eV")
print(f"Light valley mass, rough input: {mass_light:.2f} electron masses")
print(f"Heavy valley mass, rough input: {mass_heavy:.2f} electron masses")
print(f"Wave current ratio, light mass: {ratio_light:.3f} (no unit)")
print(f"Wave current ratio, heavy mass: {ratio_heavy:.3f} (no unit)")
print(f"kT ln(current with/without image term), light mass: {kT*np.log(ratio_light)*1e3:.2f} meV")
print(f"kT ln(current with/without image term), heavy mass: {kT*np.log(ratio_heavy)*1e3:.2f} meV")
print(f"Same logarithm, light mass, 0.02 nm softening: {kT*np.log(ratio_sharp)*1e3:.2f} meV")
print("no test failed")
```

It prints:

```
Electric field: 100 kV/cm
Force on electron: 0.0100 eV/nm
Relative permittivity: 11.7 (no unit)
e^2/(4 pi eps0): 1.43996 eV nm
Image coefficient A: 0.03077 eV nm
Integrated work coefficient: 0.2500000 (no unit)
Barrier-top distance: 1.7541 nm
Numerical barrier-top distance: 1.7541 nm
Image energy at top: -17.541 meV
Field energy at top: -17.541 meV
Barrier lowering: 35.082 meV
Numerical barrier lowering: 35.082 meV
Lowering with image half omitted: 49.61 meV
Lowering in vacuum: 120.00 meV
Lowering at four times the field: 70.16 meV
Temperature: 300 K
Thermal energy: 25.852 meV
Classical current factor at 300 K: 3.885 (no unit)
Classical current factor at 400 K: 2.767 (no unit)
Unlowered barrier, rough input: 0.70 eV
Donor density: 1.0e+16 cm^-3
Depletion width: 646.6 nm
Total band bending: 3.259 eV
Conduction-band density: 2.83e+19 cm^-3
Donor to band-density ratio: 3.53e-04 (no unit)
Bulk Fermi level below band edge: 0.205 eV
Reverse bias: 2.76 V
Field fall at barrier top: 0.271 percent
Lowering lost to field variation: 0.0238 meV
Image-plane shift, rough input: 0.10 nm
Energy change from plane shift: 1.00 meV
Mean donor spacing: 46.4 nm
Lowering change from one donor: 0.200 meV
Ionization coefficient prefactor, rough: 7.0e+05 cm^-1
Ionization field scale, rough: 1.2e+06 V/cm
Ionizations per crossing electron: 2.00e-05 (no unit)
Barrier-top distance over thermal speed: 11.34 fs
Optical transition energy, rough: 4.0 eV
Electronic response time: 0.165 fs
Metal band depth, rough input: 10.0 eV
Light valley mass, rough input: 0.19 electron masses
Heavy valley mass, rough input: 0.98 electron masses
Wave current ratio, light mass: 1.819 (no unit)
Wave current ratio, heavy mass: 3.616 (no unit)
kT ln(current with/without image term), light mass: 15.46 meV
kT ln(current with/without image term), heavy mass: 33.23 meV
Same logarithm, light mass, 0.02 nm softening: 16.67 meV
no test failed
```
